**Norm-conserving PAW: unit overlap does not remove one-centre terms**

The program compares all-electron radial waves u with norm-conserving pseudo waves ũ for a fluorine atom in the spherical, spin-restricted, exchange-only local-density approximation. Here q_ij is the overlap difference of two partial waves, S is the PAW overlap operator, and F⁰, F² and G¹ are radial Coulomb integrals of products of waves. The program asserts that conserving all norms and overlaps in a two-wave s channel leaves the norm of a trial function unchanged, while conserving only the separate norms does not. It also asserts the small-q form-factor errors, the agreement of radial and reciprocal-space Coulomb integrals, and the angular factors against Gaussian two-electron integrals. The split of each Coulomb integral into a smooth part and a one-centre correction is tested, together with the part that is missed without compensation charges. At a sphere radius of 1.3 bohr, the output shows a 2s-2p exchange integral of 4.99 eV from pseudo waves, 4.63 eV after dipole compensation and 4.72 eV from true waves. The pseudo integrals change with the sphere radius, while the complete PAW sums reproduce the all-electron values.

## Numerical verification

```python
"""Norm-conserving PAW data: S = 1, but one-centre terms remain.

Result under test: equal norms (and equal overlaps within a channel) of
all-electron waves u and pseudo waves ups inside a sphere rc give S = 1.
They do not equalize higher moments, form factors or Coulomb integrals.
For a radial pair density rho = u_i*u_j define
  I_L[rho] = double integral rho(r) rho(r') rmin^L / rmax^(L+1).
With m_L the moment difference and g_L a unit-moment sphere density,
  I_L[rho] = I_L[rho_ps + m_L g_L] + sphere(rho) - sphere(rho_ps + m_L g_L).
Example: F atom, spherical spin-restricted exchange-only LDA, atomic units.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import physical_constants
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq
from scipy.special import spherical_jn
from pyscf import gto

EV = physical_constants["Hartree energy in eV"][0]

# Radial spectral elements; possible sphere radii are element boundaries.
order = 16
edges = np.array([0, .05, .15, .35, .65, 1.0, 1.3, 1.6, 2.2, 3.2,
                  5.0, 8.0, 13.0, 20.0])
unit = np.eye(order + 1)
x = np.concatenate(([-1.0], np.sort(leg.legroots(leg.legder(unit[order])).real),
                    [1.0]))
wx = 2 / (order * (order + 1) * leg.legval(x, unit[order])**2)
to_coef = np.linalg.inv(leg.legvander(x, order))
D = np.array([leg.legval(x, leg.legder(c)) for c in unit]).T @ to_coef
C = np.array([leg.legval(x, leg.legint(c, lbnd=-1)) for c in unit]).T @ to_coef
half = np.diff(edges) / 2
r = edges[:-1, None] + half[:, None] * (x + 1)
r[0, 0] = 0.0
rsafe = np.where(r > 0, r, 1.0)
w = half[:, None] * wx
n_el = len(half)
index = np.arange(n_el)[:, None] * order + np.arange(order + 1)
n_glob = n_el * order + 1


def integrate(f):
    return float(np.sum(w * f))


def deriv(f):
    return f @ D.T / half[:, None]


def cumulative(f):
    part = f @ C.T * half[:, None]
    return part + np.concatenate(([0.0], np.cumsum(part[:-1, -1])))[:, None]


def coulomb_potential(f, L):
    inner = cumulative(f * r**L)
    outer = cumulative(f / rsafe**(L + 1))
    return inner / rsafe**(L + 1) + r**L * (outer[-1, -1] - outer)


def coulomb(f, L):
    return integrate(f * coulomb_potential(f, L))


def assemble(values):
    out = np.zeros(n_glob)
    np.add.at(out, index, values)
    return out


mass = assemble(w)
kinetic = np.zeros((n_glob, n_glob))
for e in range(n_el):
    kinetic[np.ix_(index[e], index[e])] += 0.5 * (D.T * wx) @ D / half[e]


def bound_states(l, v, count):
    diag = assemble(w * (v + l * (l + 1) / (2 * rsafe**2)))
    h = kinetic + np.diag(diag)
    scale = 1 / np.sqrt(mass[1:-1])
    energy, vec = eigh(h[1:-1, 1:-1] * scale[:, None] * scale)
    waves = []
    for k in range(count):
        full = np.zeros(n_glob)
        full[1:-1] = vec[:, k] * scale
        u = full[index]
        e_mid = int(np.searchsorted(edges, 1.3))
        waves.append(u * np.sign(u[e_mid, 0]))
    return energy[:count], waves


# Self-consistent F atom.
Z = 9
occupation = [2, 2, 5]
screen = (Z - 1) * (1 - np.exp(-1.5 * r)) / rsafe
converged = False
for iteration in range(300):
    v_total = -Z / rsafe + screen
    es, us = bound_states(0, v_total, 2)
    ep, up = bound_states(1, v_total, 1)
    orbitals = [us[0], us[1], up[0]]
    radial_density = sum(o * u**2 for o, u in zip(occupation, orbitals))
    v_h = coulomb_potential(radial_density, 0)
    v_x = -(3 * radial_density / (4 * np.pi * rsafe**2) / np.pi)**(1 / 3)
    change = (v_h + v_x - screen)
    change[0, 0] = 0.0
    if np.max(np.abs(change)) < 1e-8:
        converged = True
        break
    screen = screen + 0.4 * change
assert converged
u1s, u2s, u2p = orbitals
T = sum(o * 0.5 * integrate(deriv(u)**2 + l * (l + 1) * u**2 / rsafe**2)
        for o, u, l in zip(occupation, orbitals, [0, 0, 1]))
E = (T - Z * integrate(radial_density / rsafe)
     + 0.5 * integrate(radial_density * v_h)
     + 0.75 * integrate(radial_density * v_x))
# The virial theorem E = -T holds for Coulomb plus local exchange.
assert abs(E + T) < 1e-5 * T


def sphere_mask(rc):
    return (edges[1:] <= rc + 1e-9)[:, None] * np.ones_like(r)


def pseudize(u, l, rc, partner=None):
    """Smoothest pseudo wave with matched derivatives and conserved norm.

    partner = (all-electron wave, pseudo wave) also conserves their overlap.
    """
    inside = sphere_mask(rc)
    last = int(inside[:, 0].sum()) - 1
    s = r / rc
    basis = np.array([s**(l + 1) * leg.legval(2 * s**2 - 1, np.eye(9)[k])
                      for k in range(9)])
    rows, rhs = [], []
    fb, fu = basis, u
    second = None
    for d in range(4):
        rows.append(fb[:, last, -1])
        rhs.append(fu[last, -1])
        if d == 2:
            second = fb
        fb, fu = deriv(fb), deriv(fu)
    if partner is not None:
        rows.append(np.sum(w * inside * basis * partner[1], axis=(1, 2)))
        rhs.append(integrate(inside * u * partner[0]))
    A, b = np.array(rows), np.array(rhs)
    size = np.linalg.norm(A, axis=1)
    A, b = A / size[:, None], b / size
    c0 = np.linalg.lstsq(A, b, rcond=None)[0]
    null = null_space(A)
    norm_m = np.einsum("aij,bij,ij->ab", basis, basis, w * inside)
    curv_m = np.einsum("aij,bij,ij->ab", second, second, w * inside)
    kz, nz = null.T @ curv_m @ null, null.T @ norm_m @ null
    mu = eigh(kz, nz, eigvals_only=True)
    target = integrate(inside * u**2)

    def coefficients(t):
        lam = -mu[0] + np.exp(t)
        return c0 - null @ np.linalg.solve(
            kz + lam * nz, null.T @ (curv_m + lam * norm_m) @ c0)

    def excess(t):
        c = coefficients(t)
        return c @ norm_m @ c - target

    t = brentq(excess, np.log(mu[0] * 1e-7), np.log(mu[-1] * 1e3),
               xtol=1e-13, rtol=1e-13)
    return np.where(inside > 0, np.tensordot(coefficients(t), basis, 1), u)


def paw_parts(rho, rho_ps, L, rc):
    """Coulomb integral pieces and tests of the sphere decomposition."""
    inside = sphere_mask(rc)
    moment = integrate(r**L * (rho - rho_ps))
    g = inside * r**(L + 2) * (1 - (r / rc)**2)**2
    g = g / integrate(r**L * g)
    smooth = rho_ps + moment * g
    full, bare, comp = coulomb(rho, L), coulomb(rho_ps, L), coulomb(smooth, L)
    one_centre = coulomb(inside * rho, L) - coulomb(inside * smooth, L)
    assert abs(comp + one_centre - full) < 1e-8
    missing = full - bare - (coulomb(inside * rho, L)
                             - coulomb(inside * rho_ps, L))
    predicted = 2 * moment * integrate((1 - inside) * rho / rsafe**(L + 1))
    assert abs(missing - predicted) < 1e-8
    if L == 0:
        assert abs(missing) < 1e-8
    return full, bare, comp, one_centre, missing


# Main data set and the overlap operator with two s waves.
rc = 1.3
inside = sphere_mask(rc)
ps2s, ps2p = pseudize(u2s, 0, rc), pseudize(u2p, 1, rc)
interior = (inside > 0) & (r > 0)
assert np.all(ps2s[interior] > 0) and np.all(ps2p[interior] > 0)
assert np.any(u2s[interior] < 0)
q_ss, q_pp = integrate(u2s**2 - ps2s**2), integrate(u2p**2 - ps2p**2)
assert max(abs(q_ss), abs(q_pp)) < 1e-9

energy2 = 1.0
edge_node = int(inside[:, 0].sum()) * order
matrix = kinetic + np.diag(assemble(w * (v_total - energy2)))
glob = np.zeros(n_glob)
glob[edge_node] = 1.0
glob[1:edge_node] = np.linalg.solve(matrix[1:edge_node, 1:edge_node],
                                  -matrix[1:edge_node, edge_node])
second_s = glob[index] * inside
second_s /= np.sqrt(integrate(second_s**2))
trial = 2 * r * np.exp(-r)


def reconstruct(ps_second):
    ae, ps = [u2s, second_s], [ps2s, ps_second]
    weight = inside * (1 - (r / rc)**2)**2
    m = np.array([[integrate(weight * a * b) for b in ps] for a in ps])
    c = np.linalg.solve(m, [integrate(weight * a * trial) for a in ps])
    q = np.array([[integrate(inside * (ae[i] * ae[j] - ps[i] * ps[j]))
                   for j in range(2)] for i in range(2)])
    true = trial + inside * sum(c[i] * (ae[i] - ps[i]) for i in range(2))
    change = integrate(true**2 - trial**2)
    # Cross terms with the part of trial outside the partial-wave span.
    rest = trial - sum(c[i] * ps[i] for i in range(2))
    cross = 2 * integrate(inside * rest * sum(c[i] * (ae[i] - ps[i])
                                              for i in range(2)))
    return c, q, change, cross


# A trial inside the span is needed for the PAW overlap identity.
ps_second_full = pseudize(second_s, 0, rc, (u2s, ps2s))
ps_second_diag = pseudize(second_s, 0, rc)
span_results = []
for ps_second in (ps_second_full, ps_second_diag):
    trial = inside * (0.8 * ps2s + 0.6 * ps_second)
    c, q, change, cross = reconstruct(ps_second)
    assert np.allclose(c, [0.8, 0.6], atol=1e-8) and abs(cross) < 1e-8
    assert abs(change - c @ q @ c) < 1e-8
    span_results.append((q[0, 1], change))
assert abs(span_results[0][0]) < 1e-8 and abs(span_results[0][1]) < 1e-8
assert abs(span_results[1][0]) > 1e-4 and abs(span_results[1][1]) > 1e-4

# Moments and reciprocal-space form factors.
sp, sp_ps = u2s * u2p, ps2s * ps2p
pp, pp_ps = u2p**2, ps2p**2
d_ae, d_ps = integrate(r * sp), integrate(r * sp_ps)
r2_ae, r2_ps = integrate(r**2 * pp), integrate(r**2 * pp_ps)
assert abs(d_ae - d_ps) > 1e-4 and abs(r2_ae - r2_ps) > 1e-4
xf, wf = leg.leggauss(100)
interpolate = leg.legvander(xf, order) @ to_coef
r_fine = (edges[:-1, None] + half[:, None] * (xf + 1)).ravel()
w_fine = (half[:, None] * wf).ravel()


def form_factor(f, L, q):
    fine = (f @ interpolate.T).ravel() * w_fine
    return spherical_jn(L, np.outer(np.atleast_1d(q), r_fine)) @ fine


q0 = 0.05
slope0 = form_factor(pp - pp_ps, 0, q0)[0] / q0**2
slope1 = form_factor(sp - sp_ps, 1, q0)[0] / q0
assert abs(slope0 + (r2_ae - r2_ps) / 6) < 1e-5
assert abs(slope1 - (d_ae - d_ps) / 3) < 1e-5
xq, wq = leg.leggauss(600)
q_grid, q_weight = 40 * (xq + 1), 40 * wq
for rho, L in ((sp, 1), (sp_ps, 1), (pp, 0), (pp, 2)):
    reciprocal = 2 * (2 * L + 1) / np.pi * np.sum(
        q_weight * form_factor(rho, L, q_grid)**2)
    # The finite reciprocal-space range limits the agreement.
    assert abs(reciprocal / coulomb(rho, L) - 1) < 5e-5

# Angular factors against analytic Gaussian two-electron integrals.
mol = gto.M(atom="F 0 0 0", spin=1, verbose=0,
            basis={"F": [[0, [1.0, 1.0]], [1, [0.8, 1.0]]]})
eri = mol.intor("int2e")
gs, gp = r * np.exp(-r**2), r**2 * np.exp(-0.8 * r**2)
gs, gp = gs / np.sqrt(integrate(gs**2)), gp / np.sqrt(integrate(gp**2))
assert abs(eri[0, 3, 0, 3] - coulomb(gs * gp, 1) / 3) < 1e-7
assert abs(eri[3, 3, 3, 3] - coulomb(gp**2, 0)
           - 4 * coulomb(gp**2, 2) / 25) < 1e-7

# Coulomb integrals, core exchange and dependence on the sphere radius.
table = {"F0(2s,2s)": paw_parts(u2s**2, ps2s**2, 0, rc),
         "F0(2p,2p)": paw_parts(pp, pp_ps, 0, rc),
         "F2(2p,2p)": paw_parts(pp, pp_ps, 2, rc),
         "G1(2s,2p)": paw_parts(sp, sp_ps, 1, rc)}
for name, row in table.items():
    assert abs(row[0] - row[1]) > 1e-4, name
core_s = [-coulomb(u1s * u, 0) for u in (u2s, ps2s)]
core_p = [-coulomb(u1s * u, 1) / 3 for u in (u2p, ps2p)]
assert abs(core_s[0] - core_s[1]) > 1e-4
assert abs(core_p[0] - core_p[1]) > 1e-4
scan = []
for radius in (1.0, 1.3, 1.6):
    a, b = pseudize(u2s, 0, radius), pseudize(u2p, 1, radius)
    assert abs(integrate(u2s**2 - a**2)) < 1e-9
    assert abs(integrate(u2p**2 - b**2)) < 1e-9
    g1 = paw_parts(sp, a * b, 1, radius)
    f0 = paw_parts(pp, b**2, 0, radius)
    scan.append((radius, integrate(r * a * b), g1[1], f0[1],
                 g1[2] + g1[3], f0[2] + f0[3]))
assert np.ptp([row[2] for row in scan]) > 1e-4

print("F atom, exchange-only LDA, spherical, spin-restricted")
print(f"total energy {E:.5f} Ha; kinetic energy {T:.5f} Ha")
print(f"eigenvalues 1s, 2s, 2p: {es[0]:.5f} {es[1]:.5f} {ep[0]:.5f} Ha")
print(f"sphere radius {rc:.1f} bohr; second s energy {energy2:.1f} Ha")
print(f"norm inside sphere: 2s {integrate(inside*u2s**2):.5f},"
      f" 2p {integrate(inside*pp):.5f}")
print(f"norm differences: q_ss {q_ss:.1e}, q_pp {q_pp:.1e}")
print("trial in sphere = 0.8 pseudo-2s + 0.6 second pseudo-s")
print(f"full conservation: q12 {span_results[0][0]:.1e},"
      f" norm change {span_results[0][1]:.1e}")
print(f"diagonal only: q12 {span_results[1][0]:.5f},"
      f" norm change {span_results[1][1]:.5f}")
print(f"2s-2p radial dipole: true {d_ae:.5f}, pseudo {d_ps:.5f} bohr")
print(f"pseudo/true dipole squared: {(d_ps/d_ae)**2:.5f}")
print(f"2p <r^2>: true {r2_ae:.5f}, pseudo {r2_ps:.5f} bohr^2")
print("form factors: q (1/bohr), sp L=1 true, pseudo; pp L=0 true, pseudo")
for q in (1.0, 4.0, 8.0):
    vals = [form_factor(f, L, q)[0] for f, L in
            ((sp, 1), (sp_ps, 1), (pp, 0), (pp_ps, 0))]
    print(f"  {q:.1f} " + " ".join(f"{v:.5f}" for v in vals))
print("Coulomb integrals in Ha: true, pseudo, pseudo+compensation,")
print("  one-centre correction, part missed without compensation")
for name, row in table.items():
    print(f"  {name} " + " ".join(f"{v:.6f}" for v in row))
K = [v / 3 for v in table["G1(2s,2p)"][:3]]
print("2s-2p exchange K=G1/3: true, pseudo, pseudo+compensation")
print("  " + " ".join(f"{v:.6f}" for v in K) + " Ha")
print("  " + " ".join(f"{v*EV:.4f}" for v in K) + " eV")
U = [table["F0(2p,2p)"][k] + 4 * table["F2(2p,2p)"][k] / 25 for k in (0, 1)]
print(f"2pz self-repulsion: true {U[0]:.6f}, pseudo {U[1]:.6f} Ha")
print(f"  difference pseudo-true {(U[1]-U[0])*EV:.4f} eV")
print("exchange with filled 1s shell: true wave, pseudo wave")
print(f"  2s: {core_s[0]:.6f} {core_s[1]:.6f} Ha")
print(f"  2p: {core_p[0]:.6f} {core_p[1]:.6f} Ha")
print(f"  true values: 2s {core_s[0]*EV:.4f}, 2p {core_p[0]*EV:.4f} eV")
print(f"overlap of 1s with pseudo-2s: {integrate(u1s*ps2s):.5f}")
print("radius (bohr), pseudo dipole (bohr), pseudo G1, pseudo F0(2p),")
print("  complete PAW G1, complete PAW F0(2p) (Ha)")
for row in scan:
    print(f"  {row[0]:.1f} " + " ".join(f"{v:.6f}" for v in row[1:]))
print("tests ok")
```

Running it gives:

```
F atom, exchange-only LDA, spherical, spin-restricted
total energy -98.45661 Ha; kinetic energy 98.45661 Ha
eigenvalues 1s, 2s, 2p: -24.12008 -1.03296 -0.36353 Ha
sphere radius 1.3 bohr; second s energy 1.0 Ha
norm inside sphere: 2s 0.77234, 2p 0.69588
norm differences: q_ss 7.2e-14, q_pp -3.6e-14
trial in sphere = 0.8 pseudo-2s + 0.6 second pseudo-s
full conservation: q12 5.0e-16, norm change 3.8e-14
diagonal only: q12 -0.00401, norm change -0.00385
2s-2p radial dipole: true 1.02875, pseudo 1.05325 bohr
pseudo/true dipole squared: 1.04820
2p <r^2>: true 1.67985, pseudo 1.73414 bohr^2
form factors: q (1/bohr), sp L=1 true, pseudo; pp L=0 true, pseudo
  1.0 0.27788 0.28527 0.77360 0.76501
  4.0 0.14664 0.15030 0.08567 0.02493
  8.0 -0.00478 0.00202 -0.00439 -0.00978
Coulomb integrals in Ha: true, pseudo, pseudo+compensation,
  one-centre correction, part missed without compensation
  F0(2s,2s) 0.900550 0.910082 0.910082 -0.009532 0.000000
  F0(2p,2p) 0.844543 0.805857 0.805857 0.038687 -0.000000
  F2(2p,2p) 0.368510 0.390524 0.325073 0.043437 -0.006871
  G1(2s,2p) 0.520316 0.550241 0.510283 0.010033 -0.004596
2s-2p exchange K=G1/3: true, pseudo, pseudo+compensation
  0.173439 0.183414 0.170094 Ha
  4.7195 4.9909 4.6285 eV
2pz self-repulsion: true 0.903505, pseudo 0.868341 Ha
  difference pseudo-true -0.9569 eV
exchange with filled 1s shell: true wave, pseudo wave
  2s: -0.092643 -0.227397 Ha
  2p: -0.043958 -0.016219 Ha
  true values: 2s -2.5209, 2p -1.1962 eV
overlap of 1s with pseudo-2s: 0.28751
radius (bohr), pseudo dipole (bohr), pseudo G1, pseudo F0(2p),
  complete PAW G1, complete PAW F0(2p) (Ha)
  1.0 1.041204 0.554393 0.831503 0.520316 0.844543
  1.3 1.053251 0.550241 0.805857 0.520316 0.844543
  1.6 1.081514 0.533762 0.767274 0.520316 0.844543
tests ok
```
